# Electron mobility limited by neutral donors: Erginsoy scattering: test program

```python
# Result under test: mobility limited by neutral donors (Erginsoy),
#   mu = e/(20 hbar a N) = m e^3/(80 pi eps hbar^3 N),
# from the cross-section sigma = 20 a/k.
# m: band mass, eps: permittivity, N: density of NEUTRAL donors,
# a: donor Bohr radius, k: electron wave number, kappa = k a,
# binding: donor energy hbar^2/(2 m a^2).
# The factor 20 is tested by solving static-exchange scattering of an
# electron on a hydrogen-like atom (no polarization or correlation).
# The solver works in atomic units: lengths in a, energies in 2*binding.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, kB = sc.e, sc.hbar, sc.k
pi = np.pi


def donor(mass_ratio, dielectric):
    m = mass_ratio * sc.m_e
    a = 4 * pi * dielectric * sc.epsilon_0 * hbar**2 / (m * e**2)
    return m, a, hbar**2 / (2 * m * a**2)


# ---------- electron scattering on a hydrogen-like atom ----------
def static_potential(r):
    return -(1 + 1 / r) * np.exp(-2 * r)


def radial_operator(k, l, spin_sign, steps, r_max=20.0):
    # spin_sign: +1 singlet, -1 triplet, 0 no exchange
    h = r_max / steps
    r = h * np.arange(1, steps)
    orbital = 2 * r * np.exp(-r)
    A = np.diag(1 / h**2 + l * (l + 1) / (2 * r**2)
                + static_potential(r) - k**2 / 2)
    i = np.arange(steps - 2)
    A[i, i + 1] -= 0.5 / h**2
    A[i + 1, i] -= 0.5 / h**2
    small = np.minimum.outer(r, r)
    large = np.maximum.outer(r, r)
    kernel = small**l / large**(l + 1) / (2 * l + 1)
    if l == 0:
        kernel = kernel - 0.5 - k**2 / 2
    A += spin_sign * h * np.outer(orbital, orbital) * kernel
    return A, r, h, orbital


def match_phase(k, l, r1, u1, r2, u2):
    def waves(x):
        if l == 0:
            return np.sin(x), np.cos(x)
        return np.sin(x) / x - np.cos(x), np.cos(x) / x + np.sin(x)
    s1, c1 = waves(k * r1)
    s2, c2 = waves(k * r2)
    return np.arctan2(u1 * s2 - u2 * s1, u2 * c1 - u1 * c2)


def phase(k, l, spin_sign, steps=800, penalty=1.0):
    A, r, h, orbital = radial_operator(k, l, spin_sign, steps)
    if l == 0 and spin_sign == -1:
        # the triplet solution is free up to a multiple of the orbital;
        # this term selects the solution orthogonal to it
        A += penalty * h * np.outer(orbital, orbital)
    rhs = np.zeros(len(r))
    rhs[-1] = 0.5 / h**2
    u = np.linalg.solve(A, rhs)
    j = int(round(18.0 / h)) - 1
    return match_phase(k, l, r[j], u[j], 20.0, 1.0)


# solver against an independent integration, exchange switched off
for l in (0, 1):
    k = 0.5
    start = 1e-3
    sol = solve_ivp(
        lambda r, y: [y[1], (l * (l + 1) / r**2
                             + 2 * static_potential(r) - k**2) * y[0]],
        (start, 20), [start**(l + 1), (l + 1) * start**l],
        t_eval=[18, 20], rtol=1e-9, atol=1e-13)
    reference = match_phase(k, l, 18, sol.y[0, 0], 20, sol.y[0, 1])
    assert abs(np.sin(reference - phase(k, l, 0))) < 1e-2

# antisymmetry: the triplet operator must annihilate the bound orbital
A, r, h, orbital = radial_operator(0.3, 0, -1, 800)
assert np.max(np.abs(A @ orbital)) < 2e-3
assert abs(np.sin(phase(0.3, 0, -1) - phase(0.3, 0, -1, penalty=4))) < 5e-3
# dipole part of the Coulomb repulsion, by angular quadrature
dipole = quad(lambda c: 0.5 * c / np.sqrt(5 - 4 * c), -1, 1)[0]
assert abs(dipole - 1 / (3 * 2**2)) < 1e-9
# grid refinement
for l in (0, 1):
    for s in (1, -1):
        change = phase(0.3, l, s) - phase(0.3, l, s, steps=1600)
        assert abs(np.sin(change)) < 5e-3


def sigma_momentum(k, d0, d1):
    return 4 * pi / k**2 * (np.sin(d0 - d1)**2 + 2 * np.sin(d1)**2)


def sigma_momentum_angular(k, d0, d1):
    def integrand(c):
        f = (np.exp(1j * d0) * np.sin(d0)
             + 3 * c * np.exp(1j * d1) * np.sin(d1)) / k
        return 2 * pi * (1 - c) * abs(f)**2
    return quad(integrand, -1, 1)[0]


assert abs(sigma_momentum(0.4, 1.2, 0.3)
           / sigma_momentum_angular(0.4, 1.2, 0.3) - 1) < 1e-9

kappas = np.array([0.02, 0.05, 0.1, 0.15, 0.2, 0.25, 0.3, 0.4, 0.5,
                   0.6, 0.7, 0.8, 0.95, 1.15])
s_wave, transport = [], []
for k in kappas:
    d = {(l, s): phase(k, l, s) for l in (0, 1) for s in (1, -1)}
    s_wave.append(pi / k * (np.sin(d[0, 1])**2 + 3 * np.sin(d[0, -1])**2))
    transport.append(k * (0.25 * sigma_momentum(k, d[0, 1], d[1, 1])
                          + 0.75 * sigma_momentum(k, d[0, -1], d[1, -1])))
s_wave, transport = np.array(s_wave), np.array(transport)
window = (kappas > 0.19) & (kappas < 0.51)
assert np.all(np.abs(s_wave[window] - 20) < 5)
# sigma itself varies much more than k*sigma in this window
sigma_window = s_wave[window] / kappas[window]
sigma_spread = sigma_window.max() / sigma_window.min()
product_spread = s_wave[window].max() / s_wave[window].min()
assert sigma_spread > 1.5 * product_spread
computed_coefficient = CubicSpline(np.r_[0, kappas], np.r_[0, transport])

# ---------- worked example ----------
mass_ratio, dielectric, N = 0.3, 9.0, 1e24
m, a, binding = donor(mass_ratio, dielectric)
mu = e / (20 * hbar * a * N)
tau = mu * m / e


def average(coefficient, T):
    # Boltzmann mobility and Hall factor for k*sigma/a = coefficient(kappa)
    top = np.sqrt(13 * kB * T / binding)

    def life(q):
        v = hbar * q / (m * a)
        return 1 / (N * v * coefficient(q) / q * a**2)

    def integral(g):
        return quad(lambda q: g(q) * q**2 * np.exp(-q**2 * binding / (kB * T)),
                    1e-3, top, limit=300)[0]
    count = integral(lambda q: 1.0)
    w0 = integral(lambda q: q**2)
    w1 = integral(lambda q: q**2 * life(q) / tau) * tau
    w2 = integral(lambda q: q**2 * (life(q) / tau)**2) * tau**2
    mobility = e * (hbar / (m * a))**2 * w1 / (3 * kB * T * count)
    return mobility, w2 * w0 / w1**2


closed = m * e**3 / (80 * pi * dielectric * sc.epsilon_0 * hbar**3 * N)
direct, hall_constant = average(lambda q: 20.0, 50)
assert abs(direct / closed - 1) < 1e-3   # energy cut at 13 kT
assert abs(mu / closed - 1) < 1e-9
assert abs(mu * 1e4 - 480) < 5
mu20, hall20 = average(computed_coefficient, 20)
mu50, hall50 = average(computed_coefficient, 50)
assert abs(mu20 / mu - 1) < 0.3 and abs(mu50 / mu - 1) < 0.3


# ---------- ionized centres that accompany the neutral donors ----------
def band_density(T):
    return 2 * (m * kB * T / (2 * pi * hbar**2))**1.5


def free_density(T, acceptors):
    K = N * band_density(T) / 2 * np.exp(-binding / (kB * T))
    return 2 * K / (acceptors + np.sqrt(acceptors**2 + 4 * K))


def free_density_numeric(T, acceptors):
    prefactor = (2 * m * kB * T / hbar**2)**1.5 / (2 * pi**2)

    def electrons(eta):
        return prefactor * quad(
            lambda y: 2 * y**2 * expit(eta - y**2), 0, 8)[0]

    def log_balance(eta):
        ionized = N / 2 * np.exp(-binding / (kB * T) - eta)
        return np.log((electrons(eta) + acceptors) / ionized)
    return electrons(brentq(log_balance, -30, 3))


for T, NA, tolerance in ((50, 0, 2e-3), (50, 1e22, 2e-3), (300, 0, 0.06)):
    # at 300 K the tolerance covers the onset of degeneracy
    assert abs(free_density(T, NA) / free_density_numeric(T, NA) - 1) < tolerance


def screening_squared(n, T):
    return 8 * pi * n * a**3 * binding / (kB * T)


def sigma_ion(q, screen2):
    beta = 4 * q**2 / screen2
    return 2 * pi / q**4 * (np.log1p(beta) - beta / (1 + beta))


ion_angular = quad(lambda w: 2 * pi * w * (2 / (2 * 0.4**2 * w + 0.05))**2,
                   0, 2)[0]
assert abs(ion_angular / sigma_ion(0.4, 0.05) - 1) < 1e-8
n_test = 1e21
screen_SI = e**2 * n_test / (dielectric * sc.epsilon_0 * kB * 50) * a**2
assert abs(screen_SI / screening_squared(n_test, 50) - 1) < 1e-8


def mobility_with_ions(T, acceptors):
    n = free_density(T, acceptors)
    ions = n + 2 * acceptors
    s2 = screening_squared(n, T)
    return average(lambda q: 20 + ions / N * q * sigma_ion(q, s2), T)[0]


T = 50.0
mu_ion0 = mobility_with_ions(T, 0.0)
mu_ion1 = mobility_with_ions(T, 1e22)
assert mu_ion1 < mu_ion0 < mu

# ---------- validity of semiclassical transport ----------
energy = 1.5 * kB * T
kappa_thermal = np.sqrt(energy / binding)
path = np.sqrt(2 * energy / m) * tau
kl = kappa_thermal / a * path
assert abs(kl / (2 * energy * tau / hbar) - 1) < 1e-9
assert abs(kl / (kappa_thermal**2 / (20 * a**3 * N)) - 1) < 1e-9

# neighbouring real case: rough GaN values
gan_mass, gan_dielectric, gan_phonon = 0.2, 9.5, 0.090
_, a_gan, _ = donor(gan_mass, gan_dielectric)
mu_gan = e / (20 * hbar * a_gan * N)
assert mu_gan < mu and a_gan > a


def bose(temperature):
    return 1 / np.expm1(gan_phonon * e / (kB * temperature))


print(f"band mass: {mass_ratio:.2f} free masses")
print(f"dielectric constant: {dielectric:.1f}")
print(f"neutral donor density: {N*1e-6:.2e} cm^-3")
print(f"donor radius a: {a*1e9:.4f} nm")
print(f"donor binding energy: {binding/e*1e3:.2f} meV")
print(f"lifetime tau: {tau*1e15:.2f} fs")
print(f"Erginsoy mobility: {mu*1e4:.1f} cm2/Vs = {mu:.5f} m2/Vs")
print(f"same by Boltzmann quadrature: {direct*1e4:.1f} cm2/Vs")
print(f"Hall factor, constant tau: {hall_constant:.4f}")
print(f"density for 480 cm2/Vs: {N*mu/0.048*1e-6:.4e} cm^-3")
print("static exchange: ka, k*sigma/a s-wave, k*sigma/a transport")
for k, c0, c1 in zip(kappas, s_wave, transport):
    if 0.04 < k < 0.85:
        print(f"  {k:.2f}  {c0:.2f}  {c1:.2f}")
print(f"max/min of sigma, ka 0.2-0.5: {sigma_spread:.2f}")
print(f"max/min of k*sigma, ka 0.2-0.5: {product_spread:.2f}")
print(f"static-exchange mobility 20 K: {mu20*1e4:.0f} cm2/Vs")
print(f"static-exchange mobility 50 K: {mu50*1e4:.0f} cm2/Vs")
print(f"static-exchange Hall factor 20 K: {hall20:.3f}")
print(f"static-exchange Hall factor 50 K: {hall50:.3f}")
print(f"N^(1/3) a: {N**(1/3)*a:.3f} (rough Mott value 0.25)")
print(f"thermal energy kT at 50 K: {kB*T/e*1e3:.2f} meV")
print(f"ka at energy 1.5 kT, 50 K: {kappa_thermal:.3f}")
print(f"mean free path at 1.5 kT, 50 K: {path*1e9:.2f} nm")
print(f"k times mean free path, 50 K: {kl:.2f}")
print(f"collision broadening hbar/tau: {hbar/tau/e*1e3:.2f} meV")
for temp in (50, 100, 300):
    n = free_density(temp, 0.0)
    print(f"ionized donors, no acceptors, {temp} K: {n*1e-6:.2e} cm^-3")
print(f"n/Nc at 50 K: {free_density(50, 0.0)/band_density(50):.2e}")
print(f"n/Nc at 300 K: {free_density(300, 0.0)/band_density(300):.3f}")
print(f"n with 1e16 cm^-3 acceptors, 50 K: {free_density(T, 1e22)*1e-6:.2e} cm^-3")
print(f"mobility with ions, no acceptors, 50 K: {mu_ion0*1e4:.0f} cm2/Vs")
print(f"mobility with ions, 1e16 acceptors, 50 K: {mu_ion1*1e4:.0f} cm2/Vs")
print(f"rough GaN input: mass {gan_mass}, dielectric {gan_dielectric}")
print(f"rough GaN donor radius: {a_gan*1e9:.2f} nm")
print(f"rough GaN Erginsoy mobility: {mu_gan*1e4:.0f} cm2/Vs")
print(f"rough GaN N^(1/3) a: {N**(1/3)*a_gan:.3f}")
print(f"rough GaN phonon energy: {gan_phonon*1e3:.0f} meV")
print(f"phonon occupation at 50 K: {bose(50):.1e}")
print(f"phonon occupation at 300 K: {bose(300):.3f}")
print("no test failed")
```

Output:

```
band mass: 0.30 free masses
dielectric constant: 9.0
neutral donor density: 1.00e+18 cm^-3
donor radius a: 1.5875 nm
donor binding energy: 50.39 meV
lifetime tau: 81.62 fs
Erginsoy mobility: 478.5 cm2/Vs = 0.04785 m2/Vs
same by Boltzmann quadrature: 478.5 cm2/Vs
Hall factor, constant tau: 1.0000
density for 480 cm2/Vs: 9.9687e+17 cm^-3
static exchange: ka, k*sigma/a s-wave, k*sigma/a transport
  0.05  11.93  11.93
  0.10  19.54  19.59
  0.15  22.85  23.08
  0.20  23.72  24.31
  0.25  23.52  24.64
  0.30  22.87  24.65
  0.40  21.12  24.24
  0.50  19.15  23.00
  0.60  17.11  20.82
  0.70  15.10  18.07
  0.80  13.20  15.23
max/min of sigma, ka 0.2-0.5: 3.10
max/min of k*sigma, ka 0.2-0.5: 1.24
static-exchange mobility 20 K: 397 cm2/Vs
static-exchange mobility 50 K: 420 cm2/Vs
static-exchange Hall factor 20 K: 1.004
static-exchange Hall factor 50 K: 1.015
N^(1/3) a: 0.159 (rough Mott value 0.25)
thermal energy kT at 50 K: 4.31 meV
ka at energy 1.5 kT, 50 K: 0.358
mean free path at 1.5 kT, 50 K: 7.10 nm
k times mean free path, 50 K: 1.60
collision broadening hbar/tau: 8.06 meV
ionized donors, no acceptors, 50 K: 1.08e+15 cm^-3
ionized donors, no acceptors, 100 K: 3.38e+16 cm^-3
ionized donors, no acceptors, 300 K: 5.42e+17 cm^-3
n/Nc at 50 K: 3.85e-03
n/Nc at 300 K: 0.131
n with 1e16 cm^-3 acceptors, 50 K: 1.16e+14 cm^-3
mobility with ions, no acceptors, 50 K: 461 cm2/Vs
mobility with ions, 1e16 acceptors, 50 K: 283 cm2/Vs
rough GaN input: mass 0.2, dielectric 9.5
rough GaN donor radius: 2.51 nm
rough GaN Erginsoy mobility: 302 cm2/Vs
rough GaN N^(1/3) a: 0.251
rough GaN phonon energy: 90 meV
phonon occupation at 50 K: 8.5e-10
phonon occupation at 300 K: 0.032
no test failed
```
